# Why the resonant phase time is twice the decay lifetime

## What goes wrong if the two times are confused

Suppose the delay of a nearly monochromatic electron at the peak of a double-barrier resonance is found to be 1.26 ps. If this delay is read as the lifetime $\tau_{\rm life}$ of the state in the well, the relation $G=\hbar/\tau_{\rm life}$ gives a resonance width of 0.52 meV. For the structure treated below the width is 1.05 meV. The delay and the lifetime are both set by $G$, but they answer different questions, and for a symmetric structure the answers differ by a factor close to two.

## Model and conventions

One coherent electron moves in one dimension through a well between two identical barriers of height $V$. The outer faces are at $x=0$ and $x=L$, there is no bias, and $\psi$ and $\psi'/m$ are continuous at each interface. The mass is $m_w$ in the well and leads and $m_b$ in the barriers. For incidence from the left,

$$\psi=e^{ikx}+re^{-ikx}\ (x<0),\qquad \psi=t\,e^{ik(x-L)}\ (x>L).$$

The phase time from face to face is $\tau=\hbar\,d(\arg t)/dE$. The resonance is isolated, and its full width $G$ at half maximum of $T=|t|^2$ is small compared with $E_0$ and $V-E_0$. The claim is

$$\tau(E_0)=\frac{2\hbar}{G}+\tau_b,\qquad \tau_{\rm life}=\frac{\hbar}{G},$$

where $\tau_b$ stays finite as $G\to0$. The factor two is therefore the leading term for a narrow resonance, not an identity.

The example has a 5 nm well, 4 nm barriers with $V=0.25$ eV, $m_w=0.067\,m_e$ and $m_b=0.090\,m_e$. These are rough typical values for GaAs/AlGaAs.

## First contribution: both sides drain the well

With the beam off, the state in the well has outgoing waves alone. Its energy is complex, $E_p=E_0-iG/2$, so

$$|e^{-iE_pt/\hbar}|^2=|e^{-iE_0t/\hbar}e^{-Gt/2\hbar}|^2=e^{-Gt/\hbar}.$$

The amplitude falls at the rate $G/2\hbar$ and the probability at $G/\hbar$, which gives the lifetime $\hbar/G$.

Let $N$ be the probability between the outer faces and $J_L,J_R$ the outward fluxes. Continuity, $dN/dt=-(J_L+J_R)$, together with $dN/dt=-GN/\hbar$ gives

$$G=G_L+G_R,\qquad G_{L,R}=\hbar J_{L,R}/N .$$

By mirror symmetry $G_L=G_R=G/2$.

In the example $E_0=76.16$ meV, $G=1.052$ meV and each side contributes 0.526 meV. Hence $\hbar/G=0.626$ ps. A state released in the well and followed in time on a grid decays with the same lifetime, 0.626 ps; halving the space and time steps moved that value by 0.09 %.

## Second contribution: the phase slope

Send equal waves onto both faces. By symmetry each face emits the amplitude $S_e=r+t$. For waves of opposite sign the corresponding factor is $S_o=r-t$. Therefore

$$t=\tfrac12(S_e-S_o),\qquad r=\tfrac12(S_e+S_o).$$

Flux conservation makes both factors unimodular at real $E$. Continued to complex energy, this reads $S_e(E)\,[S_e(E^*)]^*=1$, so a pole at $E_p$ is accompanied by a zero at $E_p^*$. The lowest well state is even, so the pole is in $S_e$:

$$S_e\simeq S_{bg}\,\frac{E-E_p^*}{E-E_p}.$$

Away from resonance thick barriers make $t$ small, so $S_e\simeq S_o$ there, and to leading order $S_{bg}=S_o$. With $x=E-E_0$ and $E_p-E_p^*=-iG$,

$$t=\frac{S_o}{2}\left[\frac{E-E_p^*}{E-E_p}-1\right]=\frac{S_o}{2}\,\frac{E_p-E_p^*}{E-E_p}=-S_o\,\frac{iG/2}{x+iG/2},$$

$$r=S_o+t=S_o\left[1-\frac{iG/2}{x+iG/2}\right].$$

Thus $T=(G/2)^2/(x^2+G^2/4)$, which is 1 at the centre and has full width $G$. To find the phase, set $b=G/2$ and multiply above and below by $x-ib$:

$$\frac{ib}{x+ib}=\frac{b(b+ix)}{x^2+b^2},\qquad \arg=\arctan\frac{x}{b}.$$

The resonant part of the phase time is then

$$\tau(E)=\frac{\hbar b}{x^2+b^2}=\frac{2\hbar}{G}\,T(E).$$

It is $2\hbar/G$ at the peak and has fallen to $\hbar/G$ at half maximum. For an odd well state $S_e$ and $S_o$ exchange roles, and the slope is the same.

## Third contribution: what the slope measures

The phase slope at a point where $T=1$ equals a stored probability divided by an incident flux. To see this, differentiate $(H-E)\psi=0$ with respect to $E$, marking the derivative by a subscript: $(H-E)\psi_E=\psi$. Multiply by $\psi^*$ and integrate between the faces. Two integrations by parts move $H$ onto $\psi^*$, where $(H-E)\psi=0$ removes the integral. The terms at inner interfaces cancel because $\psi$ and $\psi'/m$ are continuous. What remains, evaluated on the lead side of each face, is

$$N=-\frac{\hbar^2}{2m_w}\Big[W\Big]_0^L,\qquad W=\psi^*\psi_E'-\psi^{*\prime}\psi_E .$$

At $x=L$, $\psi=t$, $\psi'=ikt$, $\psi_E=t_E$ and $\psi_E'=ikt_E+ik_Et$, so

$$W(L)=t^*(ikt_E+ik_Et)+ikt^*t_E=2ikt^*t_E+ik_E|t|^2 .$$

At $x=0$ with $r=0$, $\psi=1$, $\psi'=ik$, $\psi_E=r_E$ and $\psi_E'=ik_E-ikr_E$, so

$$W(0)=ik_E-ikr_E+ikr_E=ik_E .$$

Since $|t|=1$, the $k_E$ terms cancel in the difference. Since $|t|$ is at its maximum, $t^*t_E=i\,d(\arg t)/dE$. The difference is therefore $-2k\,d(\arg t)/dE$, and with the incident flux $j=\hbar k/m_w$,

$$N=\frac{\hbar^2k}{m_w}\frac{d\arg t}{dE}\quad\Longrightarrow\quad \frac{N}{j}=\hbar\frac{d\arg t}{dE}=\tau .$$

No narrow-width approximation was used. The ratio $N/j$ is called the dwell time. In the example the integrated probability and the phase derivative both give 1.2576 ps.

## Where the two comes from: one exit is closed

The expression for $r$ has two parts. The term $S_o$ is the wave reflected promptly by the first barrier. The other term is the wave that leaks back out of the well. At the resonance centre, $E=E_0$, the bracket is $1-1=0$: the back leakage cancels the prompt reflection. The well still radiates to the left, but that wave, added to the prompt reflection, carries no net flux away.

Near a narrow resonance the driven wave inside has the shape of the decaying state, so the flux out to the right is $NG_R/\hbar$. In the steady state on resonance this must carry all of the incident flux:

$$j=\frac{NG_R}{\hbar}=\frac{NG}{2\hbar}\quad\Longrightarrow\quad\frac Nj=\frac{2\hbar}{G}.$$

When the beam is switched off there is no prompt reflection left to cancel. Both exits then carry probability away, at the total rate $G/\hbar$.

The size of the back leakage can be checked by subtracting the reflection amplitude of the first barrier alone from the total $r$. The squared remainder should equal $NG_L/(\hbar j)$, with $N$ obtained by integration:

- at the peak, 0.978 against 1.005;
- detuned upward by $G/2$, 0.495 against 0.498, and downward, 0.483 against 0.509;
- detuned upward by $G$, 0.203 against 0.201, and downward, 0.188 against 0.204.

The first barrier alone reflects 0.978 of the flux at $E_0$, not all of it, so the split into a complete prompt reflection and a leak is approximate. Over this range of detuning it holds to within 10 %.

## A second case: unequal barriers

Unequal barriers separate the phase slope from the storage. Near the pole $1/t$ is still proportional to $E-E_p$, so the phase slope at $E_0$ remains $2/G$. The storage changes. Write $n=N/(\hbar j)$ and take the prompt reflection to have modulus 1. The back leakage then has modulus $\sqrt{nG_L}$ and some phase $\theta$ relative to the prompt wave. Flux conservation reads

$$1-\left|1+\sqrt{nG_L}\,e^{i\theta}\right|^2=nG_R .$$

Expanding the square gives $-2\sqrt{nG_L}\cos\theta-nG_L=nG_R$, hence $n=4G_L\cos^2\theta/G^2$. The leak follows the factor $1/(x+iG/2)$, whose squared modulus is proportional to the squared cosine of its phase measured from the centre. To leading order for a narrow resonance both cosine laws hold across the line, so $\cos\theta=-1$ at the centre, and

$$\frac Nj=\frac{4\hbar G_L}{G^2},\qquad T(E_0)=nG_R=\frac{4G_LG_R}{G^2}.$$

For barriers of 3.6 and 4.4 nm, $G_L/G=0.736$. The formula gives a dwell time of $4\times0.736=2.94$ in units of $\hbar/G$ for incidence from the left, and $4\times0.264=1.06$ from the right. The full calculation gives 2.96 and 1.06, while the transmission phase time stays at 2.01. The identity $N/j=\tau$ no longer applies, because $r\ne0$ at the peak. The value $2\hbar/G$ is thus common to all barrier pairs as a phase time, but as a dwell time it requires equal leakage widths, $G_L=G_R$, as in the symmetric pair.

## Amplitude or intensity: long and short packets

In time, the resonant factor acts on the incident envelope $A$ through a kernel:

$$A_{\rm out}(t)\propto\int_0^\infty K(u)A(t-u)\,du,\qquad K(u)=\frac{G}{2\hbar}e^{-Gu/2\hbar}.$$

Indeed $\int_0^\infty K(u)e^{ixu/\hbar}du=b/(b-ix)=ib/(x+ib)$, as required.

A long packet varies little during the decay of $K$. Then $A_{\rm out}\simeq A(t)-\langle u\rangle A'(t)\simeq A(t-\langle u\rangle)$, with $\langle u\rangle=2\hbar/G$, the mean of the *amplitude* kernel. A very short packet leaves the output proportional to $K(t)$ itself. Its *intensity* is proportional to $e^{-Gt/\hbar}$, with mean $\hbar/G$. A short pulse, whose energy spread is much larger than $G$ but still well below $E_0$ and $V-E_0$, is mostly reflected. The small part that enters the well leaks out after the pulse has gone, so the transmitted part shows the free decay.

For packets between these limits, let $g(E)$ be the real incident spectrum. In the mean of $t$ over the output intensity, $t$ acts as $-i\hbar\,d/dE$ on the product of $g$ and the transmission amplitude. The derivative of the modulus integrates to zero and the derivative of the phase remains, so the mean delay is

$$\bar\tau=\frac{\int g^2T\,\tau\,dE}{\int g^2T\,dE}.$$

Take $g^2=e^{-x^2/2s^2}$, with $s$ the standard deviation in energy, and define

$$F(b)=\int_{-\infty}^{\infty}\frac{e^{-x^2/2s^2}}{x^2+b^2}dx .$$

Writing $1/(x^2+b^2)=\int_0^\infty e^{-v(x^2+b^2)}dv$, doing the Gaussian integral over $x$ and substituting $y^2=b^2(v+1/2s^2)$ gives

$$F=\frac{2\sqrt\pi}{b}e^{a^2}\int_a^\infty e^{-y^2}dy=\frac{\pi}{b}\,w(a),\qquad a=\frac{b}{\sqrt2\,s}=\frac{G}{2\sqrt2\,s},$$

with $w(a)=e^{a^2}\,{\rm erfc}(a)$. Since $T=b^2/(x^2+b^2)$ and $\tau=(\hbar/b)T$, the denominator of $\bar\tau$ is $b^2F$. From $dF/db=-2b\int e^{-x^2/2s^2}(x^2+b^2)^{-2}dx$, the numerator is $(\hbar/b)(-b^3/2)\,dF/db$. Hence

$$\bar\tau=-\frac{\hbar}{2b}\frac{d\ln F}{d\ln b}=\frac{\hbar}{G}\left[1-\frac{a\,w'(a)}{w(a)}\right].$$

With $w'=2aw-2/\sqrt\pi$ this becomes

$$\bar\tau=\frac{\hbar}{G}\left[1-2a^2+\frac{2a}{\sqrt\pi\,w(a)}\right].$$

For $a\to0$ the bracket is 1. For large $a$, $w\simeq(1-1/2a^2)/(a\sqrt\pi)$, the last term is $2a^2+1$, and the bracket is 2.

Packets built from the full scattering amplitude, with $s/G=0.05$, 0.5 and 5, have delays of 1.990, 1.534 and 1.084 in units of $\hbar/G$. The formula gives 1.981, 1.525 and 1.076. The differences, 0.008 to 0.009, are the size of the background delay considered next.

## The small remainder: the outer faces

The resonant term gives 1.252 ps, and the full phase time is 1.258 ps. For thick barriers the excess comes from matching at the two outer faces. At the entrance a decaying wave $Ae^{-\kappa x}$ joins the lead wave:

$$1+r_1=A,\qquad \frac{ik(1-r_1)}{m_w}=-\frac{\kappa A}{m_b}\ \Longrightarrow\ 1-r_1=i\rho A,\quad \rho=\frac{\kappa m_w}{km_b}.$$

Adding the two relations gives $A=2/(1+i\rho)$, with phase $-\arctan\rho$. At the exit, a decaying wave of unit amplitude and its reflection $R$ join an outgoing wave $B$: $1+R=B$ and $1-R=-iB/\rho$. Thus $B=2/(1-i/\rho)$, with phase $\arctan(1/\rho)=\pi/2-\arctan\rho$. The remaining factors are real or belong to the resonance, so the background phase is a constant minus $2\arctan\rho$.

From $k^2=2m_wE/\hbar^2$ and $\kappa^2=2m_b(V-E)/\hbar^2$,

$$\rho^2=\frac{m_w(V-E)}{m_bE},\qquad \frac{d\rho}{dE}=-\frac{\rho V}{2E(V-E)},$$

$$\tau_b=-\frac{2\hbar}{1+\rho^2}\frac{d\rho}{dE}=\frac{\hbar\rho V}{E_0(V-E_0)(1+\rho^2)} .$$

In the example $\rho^2=(0.067\times173.84)/(0.090\times76.16)=1.70$ and $\tau_b=6.0$ fs. The computed excess over $2\hbar/G$ is 5.5, 5.8 and 5.9 fs for barriers of 3, 4 and 5 nm, approaching the thick-barrier value. Meanwhile $\tau G/\hbar$ goes from 2.032 through 2.009 to 2.003. At 4 nm the remainder is 0.5 % of the phase time. For thinner barriers its share grows and the matching formula becomes less accurate: at 1.5 nm the remainder is 8 % of the phase time, and the formula gives 6.1 fs where the computed excess is 4.5 fs.

## Weights in a real structure

The well width, barrier height and masses are in the usual range for GaAs/AlGaAs, but 4 nm barriers are thick for fast resonant diodes, which use thinner ones and have shorter lifetimes. Several neglected effects change $G$ or $E_0$ more than they change the ratio. Each was sized separately, from rough inputs:

- One extra monolayer on each barrier lowers $G$ by 30 %. One monolayer more or less in the well moves $E_0$ by about 5 meV, some five times $G$.
- Nonparabolicity in the well and leads makes the electron heavier there, which alone lowers $G$ by 5 % and $E_0$ by 1.1 meV if the mass is held at its value at $E_0$. In the barriers, below their band edge, it makes the electron lighter, which eases tunnelling. With two-band masses $m(E)=m_c[1+(E-E_c)/E_g]$ throughout, the band-edge masses above and gaps of 1.42 and 1.8 eV, the second effect wins and $G$ rises by about 20 %. The size depends on the barrier mass: a band-edge value of $0.085\,m_e$, scaled from the well mass with the gap, makes the rise about 40 %.
- A well charge of $10^{11}$ cm$^{-2}$ raises the potential at the well centre by 4.6 meV if it sits in a sheet there and the leads screen perfectly at the outer faces. The level feels this potential averaged over the state and shifts by 3.6 meV. With the charge spread over the actual state the shift is 3.2 meV, still some three times $G$. A finite screening length makes the shift larger.
- A 50 mV bias, a field of 0.04 MV/cm, lowers the peak transmission to 0.87 but leaves the phase time at $2.01\,\hbar/G$.

Loss of coherence shortens the delay itself. Let scattering remove electrons from the coherent wave at a rate $G_s/\hbar$ everywhere between the outer faces; loss confined to the well adds about 13 % less width in this example. The pole width becomes $G+G_s$, and the coherent phase time becomes about $2\hbar/(G+G_s)$. The coherent state in the well then has the lifetime $\hbar/(G+G_s)$, so both times shorten and their ratio stays near two. With the mobility time as a rough stand-in for the coherence time, $G_s=0.17$ meV at 77 K, and the computed phase time falls from 1.26 to 1.08 ps. At 300 K $G_s=2.2$ meV exceeds $G$, and it falls to 0.42 ps, below the lifetime $\hbar/G=0.63$ ps of the loss-free well. This model says nothing about when the scattered electrons emerge.

Energy spread matters as well. At 77 K $kT=6.6$ meV is about six times $G$. Without scattering, and for a supply that is flat within $kT$ of $E_0$ and zero outside that range, the mean delay is $1.06\,\hbar/G$. Seeing $2\hbar/G$ as a delay therefore requires an energy spread well below $G$, scattering weak compared with $G/\hbar$, and a well uniform enough over the area probed that $E_0$ varies by much less than $G$. Most of these values are in the numerical output.

## Values computed for the example and the checks

```
GaAs/AlGaAs-like model, rough typical parameters
Well width: 5 nm
Width of each barrier: 4 nm
Barrier height: 0.25 eV
Well and lead mass: 0.067 m_e
Barrier mass: 0.09 m_e
Resonance energy E0: 76.16 meV
Full width G from the pole: 1.052 meV
Full width at half maximum of T: 1.052 meV
Leakage width of each side: 0.5258 meV
Lifetime hbar/G: 0.6259 ps
Lifetime from time evolution: 0.6258 ps
Its shift on halving both steps: 0.089 %
2 hbar/G: 1.252 ps
Phase time on resonance: 1.2576 ps
Dwell time on resonance: 1.2576 ps
Phase time / evolved lifetime: 2.01
Detuning 0.0 G: back leakage/incident 0.978, N G_L/(hbar j) 1.005
Detuning 0.5 G: back leakage/incident 0.495, N G_L/(hbar j) 0.498
Detuning 1.0 G: back leakage/incident 0.203, N G_L/(hbar j) 0.201
Prompt reflection of first barrier at E0: 0.9781
Barriers 3 nm: G 3.7915 meV, tau G/hbar 2.0317, excess 5.50 fs, formula 6.01 fs
Barriers 4 nm: G 1.0516 meV, tau G/hbar 2.0092, excess 5.79 fs, formula 6.00 fs
Barriers 5 nm: G 0.2921 meV, tau G/hbar 2.0026, excess 5.91 fs, formula 6.00 fs
Unequal barriers 3.6 and 4.4 nm, times in units of hbar/G:
  G_L/G: 0.7362
  phase time: 2.01
  dwell time, incidence from left: 2.959
  dwell time, incidence from right: 1.062
Packet spread 0.05 G: delay 1.2457 ps = 1.990 hbar/G, formula 1.981
Packet spread 0.50 G: delay 0.9604 ps = 1.534 hbar/G, formula 1.525
Packet spread 5.00 G: delay 0.6784 ps = 1.084 hbar/G, formula 1.076
Neglected effects, from rough typical inputs
Nonparabolicity (gap 1.42 eV): E0 shift -1.10 meV, G changes -5.3 %
One monolayer (0.283 nm) more per barrier: G changes -30.4 %
Bias 50 mV: field 0.0385 MV/cm, E0 50.96 meV, G 1.0930 meV
  peak T 0.869, phase time 2.010 hbar/G
Charging by 1e+11 cm^-2 (permittivity 12.9): level shift 4.56 meV
kT at 77 K 6.64 meV; mean delay for flat supply within kT of E0: 1.060 hbar/G
Scattering at 77 K (mobility 100000 cm2/Vs): G_s 0.173 meV
  phase time 1.0805 ps, 2 hbar/(G+G_s) 1.0752 ps
Scattering at 300 K (mobility 8000 cm2/Vs): G_s 2.160 meV
  phase time 0.4150 ps, 2 hbar/(G+G_s) 0.4099 ps
```
